# End stress under alternating current in a blocked semi-infinite metal line: verification in Python

```python
# Result under test: a semi-infinite line, blocked at x=0, with current
# density j0*cos(omega*t), has periodic end stress A*cos(omega*t-pi/4),
#     A = G0*sqrt(kappa/omega),  G0 = e*Z*rho*j0/Omega,
#     kappa = D*B*Omega/(k*T).
# D: effective atomic diffusivity, B: effective modulus, Omega: atomic
# volume, Z: effective charge number (magnitude), rho: resistivity,
# T: temperature. Tension is positive; j>0 drives atoms towards +x.
# The tests integrate the flux equation in time by finite volumes:
#     d(stress)/dt = d/dx [ kappa * (d(stress)/dx + G(t)) ].
# Working units of the integration: micrometre, second, MPa.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import minimize_scalar

# Rough typical values for a narrow copper interconnect
temperature = 573.0          # K
use_temperature = 378.0      # K
activation_eV = 0.90
prefactor = 3.0e-9           # m^2/s
modulus = 10.0e9             # Pa
atomic_volume = 1.18e-29     # m^3
charge_number = 1.0
resistivity = 4.0e-8         # ohm m
current_density = 2.0e10     # A/m^2
period = 10.0 * 3600.0       # s
width, height = 0.10, 0.20   # micrometre
line_length = 100.0          # micrometre
thermal_resistance = 2.0     # K m/W, line to surroundings
expansion_mismatch = 14e-6   # 1/K, linear
surface_energy = 1.5         # J/m^2
flaw_radius = 10e-9          # m


def diffusivity(temp):
    return prefactor * np.exp(-activation_eV * const.e / (const.k * temp))


def stress_diffusivity(temp):
    """kappa in micrometre^2/s."""
    return (diffusivity(temp) * modulus * atomic_volume
            / (const.k * temp) * 1e12)


kappa = stress_diffusivity(temperature)
wind = (const.e * charge_number * resistivity * current_density
        / atomic_volume * 1e-12)                 # G0, MPa/micrometre
omega = 2 * np.pi / period
amplitude = wind * np.sqrt(kappa / omega)        # MPa
depth = np.sqrt(2 * kappa / omega)               # micrometre
stress_factor = atomic_volume * 1e6 / (const.k * temperature)  # 1/MPa


def march(gradient, cycle, waveform, length, cells, cycles,
          per_cycle=400, far_blocked=False, stress_coeff=0.0,
          heat_coeff=0.0):
    """Integrate from zero stress; return end stress and cell stresses.

    The far end is either blocked or held at zero stress. Mobility may
    depend on stress and on the square of the current waveform.
    """
    dx = length / cells
    dt = cycle / per_cycle
    steps = int(round(cycles * per_cycle))
    stress = np.zeros(cells)
    previous = stress.copy()
    end_stress = np.empty(steps)
    history = np.empty((steps, cells))
    face = np.empty(cells + 1)
    bands = np.zeros((3, cells))
    padded = np.zeros(cells + 2)
    for n in range(steps):
        wave = waveform(2 * np.pi * (n + 0.5) / per_cycle)
        guess = 1.5 * stress - 0.5 * previous
        face[1:-1] = 0.5 * (guess[1:] + guess[:-1])
        face[0], face[-1] = guess[0], guess[-1]
        mobility = kappa * np.exp(stress_coeff * face
                                  + heat_coeff * wave**2)
        link = mobility / dx**2
        push = mobility * gradient * wave / dx
        link[0] = push[0] = 0.0
        if far_blocked:
            link[-1] = push[-1] = 0.0
        else:
            link[-1] *= 2.0
        padded[1:-1] = stress
        right = (stress + 0.5 * dt * np.diff(link * np.diff(padded))
                 + dt * np.diff(push))
        bands[0, 1:] = -0.5 * dt * link[1:-1]
        bands[1] = 1 + 0.5 * dt * (link[:-1] + link[1:])
        bands[2, :-1] = -0.5 * dt * link[1:-1]
        previous = stress
        stress = solve_banded((1, 1), bands, right)
        now = waveform(2 * np.pi * (n + 1) / per_cycle)
        end_stress[n] = stress[0] + 0.5 * dx * gradient * now
        history[n] = stress
    return end_stress, history


def phasor(signal, per_cycle=400):
    """Complex Y of the last cycle, signal = Re(Y exp(i omega t))."""
    phase = 2 * np.pi * np.arange(1, per_cycle + 1) / per_cycle
    return 2 * np.mean(signal[-per_cycle:] * np.exp(-1j * phase))


# Periodic state at three periods on one fixed grid
length, cells = 30.0, 300
dx = length / cells
test_hours = np.array([2.5, 10.0, 40.0])
measured, predicted = [], []
for hours in test_hours:
    cycle = hours * 3600.0
    trace, field = march(wind, cycle, np.cos, length, cells, 6)
    response = phasor(trace)
    law = wind * np.sqrt(kappa * cycle / (2 * np.pi))
    assert abs(abs(response) / law - 1) < 0.005
    assert abs(np.angle(response) + np.pi / 4) < 0.005
    measured.append(abs(response))
    predicted.append(law)
    if hours == 10.0:
        cosine_trace, cosine_field = trace, field
        base_response = response
exponent = np.polyfit(np.log(1 / test_hours), np.log(measured), 1)[0]
assert abs(exponent + 0.5) < 0.005

# Decay with depth and total stress content
q = np.sqrt(1j * omega / kappa)
probe = 24
probe_x = (probe + 0.5) * dx
probe_response = phasor(cosine_field[:, probe])
probe_law = wind / q * np.exp(-q * probe_x)
assert abs(probe_response / probe_law - 1) < 0.01
content = phasor(cosine_field.sum(axis=1) * dx)
content_law = wind * kappa / (1j * omega)
assert abs(content / content_law - 1) < 0.005


# Start from rest, in units of the periodic amplitude
def sine_transient(theta):
    return 2 / np.pi * quad(
        lambda u: np.exp(-u * u * theta) / (1 + u**4), 0, np.inf)[0]


def cosine_transient(theta):
    return -2 / np.pi * quad(
        lambda u: u * u * np.exp(-u * u * theta) / (1 + u**4),
        0, np.inf)[0]


def sine_start(theta):
    return np.sin(theta - np.pi / 4) + sine_transient(theta)


sine_trace, _ = march(wind, period, np.sin, length, cells, 2)
for n in range(100, 800, 50):
    theta = 2 * np.pi * n / 400
    assert abs(sine_trace[n - 1] / amplitude - sine_start(theta)) < 0.004
    cosine_value = np.cos(theta - np.pi / 4) + cosine_transient(theta)
    assert abs(cosine_trace[n - 1] / amplitude - cosine_value) < 0.004
    assert 0 < sine_transient(theta) <= 1 / np.sqrt(np.pi * theta)
    assert (0 < -cosine_transient(theta)
            <= 1 / (2 * np.sqrt(np.pi) * theta**1.5))
peak = minimize_scalar(lambda th: -sine_start(th), bounds=(1.0, 4.0),
                       method="bounded")
peak_ratio, peak_time = -peak.fun, peak.x / omega
assert peak_ratio > 1
assert abs(sine_trace[:400].max() / amplitude - peak_ratio) < 0.004

# Constant current for half a period
dc_trace, _ = march(wind, period, lambda phase: 1.0, length, cells, 0.5)
dc_stress = dc_trace[-1]
assert abs(dc_stress / (2 * amplitude) - 1) < 0.005

# Short line blocked at both ends
short_length = 4.0
short_trace, _ = march(wind, period, np.cos, short_length, 80, 6,
                       far_blocked=True)
short_measured = abs(phasor(short_trace))
short_law = abs(wind * np.tanh(q * short_length / 2) / q)
assert abs(short_measured / short_law - 1) < 0.005
crossover_days = 2 * np.pi * line_length**2 / (4 * kappa) / 86400
long_error = abs(abs(np.tanh(q * line_length / 2)) - 1)
assert long_error < 1e-6

# Proportionality to current with stress-dependent diffusivity
single, _ = march(wind, period, np.cos, length, cells, 6,
                  stress_coeff=stress_factor)
double, _ = march(2 * wind, period, np.cos, length, cells, 6,
                  stress_coeff=stress_factor)
current_ratio = abs(phasor(double)) / abs(phasor(single))
assert abs(current_ratio - 2) < 0.01

# Mean stress left by stress-dependent diffusivity
drift_trace, _ = march(wind, period, np.cos, 18.0, 180, 35,
                       per_cycle=200, stress_coeff=stress_factor)
mean_measured = drift_trace[-200:].mean()
mean_law = -stress_factor * amplitude**2 / 4
assert abs(mean_measured / mean_law - 1) < 0.05

# Joule heating and other neglected effects
area = width * height * 1e-12
heating = resistivity * current_density**2 * area * thermal_resistance
heat_coeff = (activation_eV * const.e * heating
              / (const.k * temperature**2))
heated, _ = march(wind, period, np.cos, length, cells, 6,
                  heat_coeff=heat_coeff)
heat_change = abs(phasor(heated)) / abs(base_response) - 1
thermal_stress = 3 * expansion_mismatch * modulus * heating * 1e-6
void_stress = 2 * surface_energy / flaw_radius * 1e-6
energy_factor = np.exp(0.05 * const.e / (2 * const.k * temperature))
width_frequency = kappa / (np.pi * width**2)
kilohertz_depth = np.sqrt(kappa / (np.pi * 1000.0)) * 1000
spacing = atomic_volume**(1 / 3) * 1e9
use_depth = np.sqrt(2 * stress_diffusivity(use_temperature) / omega) * 1000

print(f"Test temperature: {temperature:.0f} K")
print(f"Activation energy: {activation_eV:.2f} eV")
print(f"Diffusivity prefactor: {prefactor*1e4:.1e} cm2/s")
print(f"Effective modulus B: {modulus/1e9:.1f} GPa")
print(f"Atomic volume: {atomic_volume*1e27:.4f} nm3")
print(f"Effective charge number Z: {charge_number:.1f}")
print(f"Resistivity: {resistivity*1e8:.1f} microohm cm")
print(f"Peak current density: {current_density/1e10:.1f} MA/cm2")
print(f"Period: {period/3600:.1f} h")
print(f"Frequency: {1e6/period:.2f} microHz")
print(f"Angular frequency: {omega:.4e} rad/s")
print(f"Line width, height: {width*1000:.0f}, {height*1000:.0f} nm")
print(f"Line length: {line_length:.0f} micrometre")
print(f"Thermal energy kT: {const.k*temperature/const.e:.5f} eV")
print(f"Atomic diffusivity D: {diffusivity(temperature)*1e4:.3e} cm2/s")
print(f"Stress diffusivity kappa: {kappa:.3e} micrometre2/s")
print(f"Wind gradient G0: {wind:.3f} MPa/micrometre")
print(f"Length sqrt(kappa/omega): {np.sqrt(kappa/omega):.3f} micrometre")
print(f"Penetration depth delta: {depth:.3f} micrometre")
print(f"End-stress amplitude A, formula: {amplitude:.2f} MPa")
for hours, got, law in zip(test_hours, measured, predicted):
    print(f"Period {hours:.1f} h: integrated {got:.2f}, law {law:.2f} MPa")
print(f"Fitted frequency exponent: {exponent:.4f}")
print(f"Integrated phase, 10 h: {np.degrees(np.angle(base_response)):.2f} deg")
print(f"Probe depth: {probe_x:.2f} micrometre")
print(f"Probe amplitude, integrated: {abs(probe_response):.3f} MPa")
print(f"Probe amplitude, formula: {abs(probe_law):.3f} MPa")
print(f"Stress content, integrated: {abs(content):.2f} MPa micrometre")
print(f"Stress content, formula: {abs(content_law):.2f} MPa micrometre")
print(f"Sine-start first peak / A: {peak_ratio:.4f}")
print(f"Sine-start first peak time: {peak_time/3600:.2f} h")
print(f"Sine-start first peak stress: {peak_ratio*amplitude:.2f} MPa")
print(f"Constant current, half period: {dc_stress:.2f} MPa")
print(f"Short line length: {short_length:.1f} micrometre")
print(f"Short line, integrated: {short_measured:.2f} MPa")
print(f"Short line, formula: {short_law:.2f} MPa")
print(f"Period where A = G0 L/2, full line: {crossover_days:.0f} days")
print(f"Low-frequency limit G0 L/2, full line: {wind*line_length/2:.0f} MPa")
print(f"Omega A/(kT): {stress_factor*amplitude:.4f}")
print(f"Amplitude ratio, doubled current: {current_ratio:.4f}")
print(f"Mean end stress, integrated: {mean_measured:.4f} MPa")
print(f"Mean end stress, formula: {mean_law:.4f} MPa")
print(f"Line thermal resistance: {thermal_resistance:.1f} K m/W")
print(f"Peak Joule heating: {heating:.2f} K")
print(f"Peak rise of ln D by heating: {heat_coeff:.4f}")
print(f"Amplitude change by heating, D only: {100*heat_change:.2f} percent")
print(f"Expansion mismatch: {expansion_mismatch*1e6:.0f} ppm/K")
print(f"Thermal stress, uniform heating, peak to peak: {thermal_stress:.3f} MPa")
print(f"Surface energy: {surface_energy:.1f} J/m2")
print(f"Flaw radius: {flaw_radius*1e9:.0f} nm")
print(f"Void-opening stress at flaw: {void_stress:.0f} MPa")
print(f"Factor in A for 0.05 eV lower barrier: {energy_factor:.2f}")
print(f"Frequency where delta = width: {width_frequency*1000:.1f} mHz")
print(f"Formal delta at 1 kHz: {kilohertz_depth:.2f} nm")
print(f"Cube root of atomic volume: {spacing:.3f} nm")
print(f"Use temperature: {use_temperature:.0f} K")
print(f"Formal delta at use temperature, 10 h: {use_depth:.1f} nm")
print("OK")
```

It prints:

```
Test temperature: 573 K
Activation energy: 0.90 eV
Diffusivity prefactor: 3.0e-05 cm2/s
Effective modulus B: 10.0 GPa
Atomic volume: 0.0118 nm3
Effective charge number Z: 1.0
Resistivity: 4.0 microohm cm
Peak current density: 2.0 MA/cm2
Period: 10.0 h
Frequency: 27.78 microHz
Angular frequency: 1.7453e-04 rad/s
Line width, height: 100, 200 nm
Line length: 100 micrometre
Thermal energy kT: 0.04938 eV
Atomic diffusivity D: 3.641e-13 cm2/s
Stress diffusivity kappa: 5.431e-04 micrometre2/s
Wind gradient G0: 10.862 MPa/micrometre
Length sqrt(kappa/omega): 1.764 micrometre
Penetration depth delta: 2.495 micrometre
End-stress amplitude A, formula: 19.16 MPa
Period 2.5 h: integrated 9.58, law 9.58 MPa
Period 10.0 h: integrated 19.16, law 19.16 MPa
Period 40.0 h: integrated 38.32, law 38.32 MPa
Fitted frequency exponent: -0.5000
Integrated phase, 10 h: -44.97 deg
Probe depth: 2.45 micrometre
Probe amplitude, integrated: 7.174 MPa
Probe amplitude, formula: 7.176 MPa
Stress content, integrated: 33.81 MPa micrometre
Stress content, formula: 33.80 MPa micrometre
Sine-start first peak / A: 1.3422
Sine-start first peak time: 3.66 h
Sine-start first peak stress: 25.72 MPa
Constant current, half period: 38.32 MPa
Short line length: 4.0 micrometre
Short line, integrated: 19.40 MPa
Short line, formula: 19.40 MPa
Period where A = G0 L/2, full line: 335 days
Low-frequency limit G0 L/2, full line: 543 MPa
Omega A/(kT): 0.0286
Amplitude ratio, doubled current: 1.9996
Mean end stress, integrated: -0.1367 MPa
Mean end stress, formula: -0.1369 MPa
Line thermal resistance: 2.0 K m/W
Peak Joule heating: 0.64 K
Peak rise of ln D by heating: 0.0204
Amplitude change by heating, D only: 0.77 percent
Expansion mismatch: 14 ppm/K
Thermal stress, uniform heating, peak to peak: 0.269 MPa
Surface energy: 1.5 J/m2
Flaw radius: 10 nm
Void-opening stress at flaw: 300 MPa
Factor in A for 0.05 eV lower barrier: 1.66
Frequency where delta = width: 17.3 mHz
Formal delta at 1 kHz: 0.42 nm
Cube root of atomic volume: 0.228 nm
Use temperature: 378 K
Formal delta at use temperature, 10 h: 27.9 nm
OK
```
